**Breit-Wigner transmission through one oxide level**

The program tests T(E) = Γ_G Γ_S / [(E − E_r)² + (Γ_G + Γ_S)²/4], where Γ_G and Γ_S are the energy widths of the level towards gate and silicon and E_r is the shifted level energy. It asserts the general formula, with energy-dependent widths and shifts, against direct lattice scattering with two gate channels and one silicon channel. It also asserts the decay rate by time evolution. The branching between electrodes is computed in the same run, but the two chains there are identical, so symmetry fixes the gate share at V_G²/(V_G² + V_S²) at every time, where V_G and V_S are the couplings to the chains. The agreement is therefore no independent test of Γ_G/(Γ_G + Γ_S). For a zero-range trap in a flat barrier, wave matching is compared with the derived position, width, height, area and thermal average of the line. In the 2.4 nm example the widths are 5.52 and 0.47 μeV, and the peak transmission is 0.288 by both routes. The output also sizes neglected effects: three-dimensional spreading reduces the widths to about 0.8 per cent for one silicon valley with its long axis normal to the interface, and the elastic weight for a rough relaxation energy of 1 eV is 1.9 × 10⁻⁵. The example is therefore an elastic one-electron reference and not a prediction of measured leakage.

## Verification by program

```python
"""
Result under test: one oxide level E0 coupled to gate (G) and silicon (S) transmits
    T(E) = GamG*GamS / ((E - E0 - shift)**2 + (GamG + GamS)**2/4),
where GamG, GamS are energy widths (decay rate = Gam/hbar) and shift is the sum
of the level shifts caused by the two electrodes.
For a zero-range trap in a flat barrier, at distance a from an electrode,
    Gam = 8*Eb*exp(-2*kappa*a)*v*vk/(v**2 + vk**2),
Eb = depth below the oxide band edge, kappa = decay constant in the oxide,
v = electrode velocity, vk = hbar*kappa/m_ox.
Energies are in eV, lengths in nm, masses in electron masses; velocities are in
hbar/(electron mass * nm). Energy zero = silicon conduction band edge.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, iv, eval_laguerre

QE = const.e
HB2M = const.hbar**2 / const.m_e / QE * 1e18      # hbar^2/m_e in eV nm^2
HBAR_EVS = const.hbar / QE                        # hbar in eV s


# ---------- 1. General formula against direct lattice scattering ----------
def lattice_scattering(E, level, channels, source):
    """Flux fractions leaving in each chain for a unit wave sent in by one chain.
    channels: list of (site energy, hopping, coupling to the level)."""
    n = len(channels)
    M = np.zeros((n + 1, n + 1), complex)
    rhs = np.zeros(n + 1, complex)
    k = [np.arccos(-(E - e) / (2 * t)) for e, t, V in channels]
    M[n, n] = E - level
    for j, (e, t, V) in enumerate(channels):
        M[j, j], M[j, n] = t, V
        M[n, j] = -V * np.exp(1j * k[j])
        if j == source:
            rhs[j] = -t
            rhs[n] = V * np.exp(-1j * k[j])
    out = np.linalg.solve(M, rhs)[:n]
    speed = np.array([c[1] * np.sin(q) for c, q in zip(channels, k)])
    return abs(out)**2 * speed / speed[source]


def chain_width(E, chain):
    e, t, V = chain
    return 2 * V**2 / t * np.sqrt(max(0.0, 1 - ((E - e) / (2 * t))**2))


def chain_shift(E, chain):
    e, t, V = chain
    pv = quad(lambda x: chain_width(x, chain), e - 2 * t, e + 2 * t,
              weight='cauchy', wvar=E, limit=400)[0]
    return -pv / (2 * np.pi)


chains = [(0.1, 1.0, 0.35), (-0.3, 1.4, 0.25), (0.2, 0.8, 0.15)]  # gate, gate, silicon
lattice_error = 0.0
for E in (-0.4, 0.1, 0.25, 0.33, 0.7):
    flux = [lattice_scattering(E, 0.3, chains, s) for s in (0, 1)]
    for f in flux:
        assert abs(f.sum() - 1) < 1e-10
    direct = sum(f[2] for f in flux)
    wG = chain_width(E, chains[0]) + chain_width(E, chains[1])
    wS = chain_width(E, chains[2])
    shift = sum(chain_shift(E, c) for c in chains)
    formula = wG * wS / ((E - 0.3 - shift)**2 + (wG + wS)**2 / 4)
    lattice_error = max(lattice_error, abs(direct / formula - 1))
assert lattice_error < 1e-4

# ---------- 2. Decay of the filled level and branching ----------
N, VG, VS, level = 300, 0.10, 0.07, 0.3
H = np.zeros((2 * N + 1, 2 * N + 1))
for i in range(2 * N):
    H[i, i + 1] = H[i + 1, i] = -1.0
H[N, N] = level
H[N - 1, N] = H[N, N - 1] = VG
H[N + 1, N] = H[N, N + 1] = VS
energies, states = np.linalg.eigh(H)


def probabilities(time):
    return abs(states @ (np.exp(-1j * energies * time) * states[N]))**2


gG, gS = chain_width(level, (0, 1, VG)), chain_width(level, (0, 1, VS))
decay_rate = np.log(probabilities(20)[N] / probabilities(100)[N]) / 80
decay_ratio = decay_rate / (gG + gS)
late = probabilities(150)
branch = late[:N].sum() / (late[:N].sum() + late[N + 1:].sum())
# finite coupling renormalizes the rate by about (VG^2 + VS^2)/2, below one percent
assert abs(decay_ratio - 1) < 0.02
assert abs(branch - gG / (gG + gS)) < 0.01


# ---------- 3. Trap in a real oxide barrier ----------
def decay_constant(depth, m_ox):
    return np.sqrt(2 * m_ox * depth / HB2M)


def velocity(E, electrode):
    mass, bottom = electrode
    return np.sqrt(2 * mass * (E - bottom) / HB2M) / mass


def width_and_shift(E, barrier, m_ox, electrode, a):
    depth = barrier - E
    kap = decay_constant(depth, m_ox)
    v, vk = velocity(E, electrode), kap / m_ox
    damp = np.exp(-2 * kap * a)
    width = 8 * depth * damp * v * vk / (v**2 + vk**2)
    return width, -2 * depth * damp * (vk**2 - v**2) / (vk**2 + v**2)


def exact_transmission(E, barrier, m_ox, gate, silicon, a, b, kap_well):
    """Wave matching at gate interface, trap and silicon interface.
    kap_well fixes the strength of the zero-range well; 0 means no trap."""
    E = np.atleast_1d(np.asarray(E, float))
    kap = decay_constant(barrier - E, m_ox)
    vG, vS, vk = velocity(E, gate), velocity(E, silicon), kap / m_ox
    ea, eb = np.exp(-kap * a), np.exp(-kap * b)
    M = np.zeros((E.size, 6, 6), complex)     # unknowns: r, A, B, C, D, t
    rhs = np.zeros((E.size, 6, 1), complex)
    M[:, 0, 0], M[:, 0, 1], M[:, 0, 2] = 1, -ea, -1
    rhs[:, 0, 0] = -1
    M[:, 1, 0], M[:, 1, 1], M[:, 1, 2] = 1j * vG, vk * ea, -vk
    rhs[:, 1, 0] = 1j * vG
    M[:, 2, 1], M[:, 2, 2], M[:, 2, 3], M[:, 2, 4] = 1, ea, -1, -eb
    M[:, 3, 1], M[:, 3, 2] = 2 * kap_well - kap, (2 * kap_well + kap) * ea
    M[:, 3, 3], M[:, 3, 4] = -kap, kap * eb
    M[:, 4, 3], M[:, 4, 4], M[:, 4, 5] = eb, 1, -1
    M[:, 5, 3], M[:, 5, 4], M[:, 5, 5] = -vk * eb, vk, -1j * vS
    t = np.linalg.solve(M, rhs)[:, 5, 0]
    return abs(t)**2 * vS / vG


def measure_resonance(E0, barrier, m_ox, gate, silicon, a, b):
    """Exact peak position, height and full width, with the predicted values."""
    wG, dG = width_and_shift(E0, barrier, m_ox, gate, a)
    wS, dS = width_and_shift(E0, barrier, m_ox, silicon, b)
    w, centre = wG + wS, E0 + dG + dS
    kw = decay_constant(barrier - E0, m_ox)

    def T(x):                                  # x = detuning in units of the width
        return exact_transmission(centre + x * w, barrier, m_ox, gate,
                                  silicon, a, b, kw)[0]
    peak = minimize_scalar(lambda x: -T(x), bounds=(-2, 2), method='bounded',
                           options={'xatol': 1e-7})
    top, x0 = -peak.fun, peak.x
    right = brentq(lambda x: T(x) - top / 2, x0, x0 + 3)
    left = brentq(lambda x: T(x) - top / 2, x0 - 3, x0)
    assert abs(x0) < 0.01
    assert abs(right - left - 1) < 5e-3
    assert abs(top / (4 * wG * wS / w**2) - 1) < 5e-3
    return wG, wS, dG + dS, top, (right - left) * w


# unlike electrodes: metal-like gate with a deep band and another mass
measure_resonance(0.5, 3.1, 0.4, (1.0, -5.0), (0.92, 0.0), 1.2, 1.1)

# example: n+ polysilicon / SiO2 / n+ silicon, rough typical parameters
barrier, m_ox, m_l, m_t = 3.1, 0.5, 0.92, 0.19
a, b, E0, EF, temp, bias = 1.1, 1.3, 0.2, 0.1, 300.0, 1e-3
L = a + b
si = (m_l, 0.0)
depth = barrier - E0
kappa = decay_constant(depth, m_ox)
kT = const.k * temp / QE
GamG, GamS, shift, top, fwhm = measure_resonance(E0, barrier, m_ox, si, si, a, b)
Gam = GamG + GamS
series = GamG * GamS / Gam
centre = E0 + shift


def minus_df(E):
    return 1 / (4 * kT * np.cosh((E - EF) / (2 * kT))**2)


def example_T(E, well=kappa):
    return exact_transmission(E, barrier, m_ox, si, si, a, b, well)


# area under the line, exact wave matching within 500 widths of the peak
u = np.linspace(-np.arcsinh(1000), np.arcsinh(1000), 3001)
area = trapezoid(example_T(centre + Gam / 2 * np.sinh(u)) * Gam / 2 * np.cosh(u), u)
area_formula = 2 * np.pi * series
assert abs(area / area_formula - 1) < 3e-3       # cut tails hold about 6e-4

# thermal average over the whole band, exact against narrow-line formula
u = np.linspace(np.arcsinh(2 * (0.002 - centre) / Gam),
                np.arcsinh(2 * (1.2 - centre) / Gam), 6001)
E = centre + Gam / 2 * np.sinh(u)
thermal_exact = trapezoid(example_T(E) * minus_df(E) * Gam / 2 * np.cosh(u), u)
thermal_formula = area_formula * minus_df(E0)
assert abs(thermal_exact / thermal_formula - 1) < 5e-3
conductance = const.e**2 / const.h * thermal_formula
ceiling = const.e / HBAR_EVS * series

# ---------- 4. Effects left out of the model ----------
# direct tunnelling through the same one-dimensional channel
T_direct = example_T(E0, 0.0)[0]
v, vk = velocity(E0, si), kappa / m_ox
s = v * vk / (v**2 + vk**2)
assert abs(T_direct / (16 * s**2 * np.exp(-2 * kappa * L)) - 1) < 1e-4
crossing = np.sqrt(GamG * GamS / T_direct)
assert abs(crossing / (2 * depth) - 1) < 1e-3
Eg = np.linspace(0.002, 1.2, 3001)
direct_share = trapezoid(example_T(Eg, 0.0) * minus_df(Eg), Eg) / thermal_exact

# three-dimensional zero-range trap: plane-wave content at distance z
q_test, z_test = 0.8, a
numeric = quad(lambda p: 2 * np.pi * p * j0(q_test * p)
               * np.exp(-kappa * np.hypot(p, z_test)) / np.hypot(p, z_test),
               0, 6, epsabs=0, epsrel=1e-9, limit=300)[0]
kq_test = np.hypot(kappa, q_test)
assert abs(numeric / (2 * np.pi * np.exp(-kq_test * z_test) / kq_test) - 1) < 1e-6


def width_3d(distance):
    """Width into one silicon valley whose long axis is normal to the interface."""
    def flux(q):
        kq = np.hypot(kappa, q)
        vz = np.sqrt(max(0, 2 * m_l * (E0 - HB2M * q**2 / (2 * m_t)) / HB2M)) / m_l
        vq = kq / m_ox
        weight = 2 * np.pi * kappa / kq**2 * np.exp(-2 * kq * distance)
        return q / (2 * np.pi) * weight * 4 * vz * vq**2 / (vz**2 + vq**2)
    return HB2M * quad(flux, 0, np.sqrt(2 * m_t * E0 / HB2M), epsabs=0)[0]


G3, S3 = width_3d(a), width_3d(b)

# lattice relaxation: weight of transitions that leave the phonon number unchanged
relax, phonon = 1.0, 0.06
S_hr = relax / phonon
nb = 1 / np.expm1(phonon / kT)
elastic_weight = np.exp(-S_hr * (2 * nb + 1)) * iv(0, 2 * S_hr * np.sqrt(nb * (nb + 1)))
n = np.arange(80)
occupation = (1 - np.exp(-phonon / kT)) * np.exp(-n * phonon / kT)
explicit = np.sum(occupation * np.exp(-S_hr) * eval_laguerre(n, S_hr)**2)
assert abs(explicit / elastic_weight - 1) < 1e-6

# charging and image energies, static permittivity of the oxide
eps_ox = 3.9
e2 = QE / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 (Gaussian) in eV nm
charging = e2 * kappa / eps_ox
image = e2 / (4 * eps_ox) * (1 / a + 1 / b)
hot = width_and_shift(E0 + kT, barrier, m_ox, si, b)[0] / GamS
light = width_and_shift(E0, barrier, 0.4, si, b)[0] / GamS
m_dos = (m_l * m_t**2)**(1 / 3)
density = 12 / (6 * np.pi**2) * (2 * m_dos * EF / HB2M)**1.5 * 1e21

# ---------- 5. Output ----------
print(f"lattice test, largest relative error: {lattice_error:.1e}")
print(f"decay test, rate / (sum of widths/hbar): {decay_ratio:.4f}")
print(f"branching to gate, evolved: {branch:.4f}, formula: {gG/(gG+gS):.4f}")
print(f"oxide barrier: {barrier:.2f} eV; oxide mass: {m_ox:.2f} m_e")
print(f"silicon masses: {m_l:.2f} and {m_t:.2f} m_e")
print(f"oxide thickness: {L:.2f} nm")
print(f"trap to gate: {a:.2f} nm; trap to silicon: {b:.2f} nm")
print(f"level above silicon band edge: {E0:.2f} eV")
print(f"level depth below oxide band edge: {depth:.2f} eV")
print(f"Fermi level above band edge: {EF:.2f} eV")
print(f"electron density at that Fermi level (T=0): {density:.2e} cm^-3")
print(f"temperature: {temp:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"decay constant kappa: {kappa:.3f} nm^-1")
print(f"velocity ratio v/v_kappa: {v/vk:.4f}; factor s: {s:.4f}")
print(f"exp(-2 kappa a), gate side: {np.exp(-2*kappa*a):.3e}")
print(f"exp(-2 kappa a), silicon side: {np.exp(-2*kappa*b):.3e}")
print(f"gate width: {GamG*1e6:.3f} ueV")
print(f"silicon width: {GamS*1e6:.3f} ueV")
print(f"width ratio gate/silicon: {GamG/GamS:.2f}")
print(f"total width, formula: {Gam*1e6:.3f} ueV")
print(f"total width, wave matching: {fwhm*1e6:.3f} ueV")
print(f"level shift: {shift*1e6:.3f} ueV")
print(f"peak transmission, formula: {4*GamG*GamS/Gam**2:.4f}")
print(f"peak transmission, wave matching: {top:.4f}")
print(f"lifetime hbar/width: {HBAR_EVS/Gam*1e12:.1f} ps")
print(f"GamG*GamS/Gam: {series*1e6:.4f} ueV")
print(f"area of line, formula: {area_formula*1e6:.3f} ueV")
print(f"area of line, wave matching: {area*1e6:.3f} ueV")
print(f"thermal mean transmission, formula: {thermal_formula:.3e}")
print(f"thermal mean transmission, wave matching: {thermal_exact:.3e}")
print(f"conductance per spin: {conductance*1e12:.2f} pS")
print(f"bias: {bias*1e3:.1f} mV; oxide field: {bias/L*10:.4f} MV/cm")
print(f"current per spin at this bias: {conductance*bias*1e15:.2f} fA")
print(f"current ceiling per spin, fixed widths: {ceiling*1e12:.1f} pA")
print(f"kT / total width: {kT/Gam:.0f}")
print(f"direct transmission at the level energy: {T_direct:.2e}")
print(f"detuning where tail formula equals direct: {crossing:.2f} eV")
print(f"direct / resonant thermal conductance, same channel: {direct_share:.1e}")
print(f"3D gate width, one valley: {G3*1e6:.4f} ueV, 3D/1D: {G3/GamG:.4f}")
print(f"3D silicon width, one valley: {S3*1e6:.5f} ueV, 3D/1D: {S3/GamS:.4f}")
print(f"3D peak of summed transmission: {4*G3*S3/(G3+S3)**2:.4f}")
print(f"relaxation energy (rough): {relax:.1f} eV; phonon: {phonon*1e3:.0f} meV")
print(f"Huang-Rhys factor: {S_hr:.1f}; elastic weight: {elastic_weight:.1e}")
print(f"phonon period: {2*np.pi*HBAR_EVS/phonon*1e12:.3f} ps")
print(f"oxide relative permittivity (rough): {eps_ox:.1f}")
print(f"charging energy scale: {charging:.2f} eV")
print(f"image shift scale, first image in each electrode only: {image:.3f} eV")
print(f"silicon width growth for a level higher by kT: {hot:.3f} times")
print(f"silicon width for oxide mass 0.4 instead of 0.5: {light:.2f} times")
print("all good")
```

Running it gives:

```
lattice test, largest relative error: 6.4e-12
decay test, rate / (sum of widths/hbar): 1.0074
branching to gate, evolved: 0.6711, formula: 0.6711
oxide barrier: 3.10 eV; oxide mass: 0.50 m_e
silicon masses: 0.92 and 0.19 m_e
oxide thickness: 2.40 nm
trap to gate: 1.10 nm; trap to silicon: 1.30 nm
level above silicon band edge: 0.20 eV
level depth below oxide band edge: 2.90 eV
Fermi level above band edge: 0.10 eV
electron density at that Fermi level (T=0): 1.57e+20 cm^-3
temperature: 300 K; kT: 25.85 meV
decay constant kappa: 6.169 nm^-1
velocity ratio v/v_kappa: 0.1936; factor s: 0.1866
exp(-2 kappa a), gate side: 1.276e-06
exp(-2 kappa a), silicon side: 1.082e-07
gate width: 5.523 ueV
silicon width: 0.468 ueV
width ratio gate/silicon: 11.79
total width, formula: 5.991 ueV
total width, wave matching: 5.991 ueV
level shift: -7.446 ueV
peak transmission, formula: 0.2882
peak transmission, wave matching: 0.2882
lifetime hbar/width: 109.9 ps
GamG*GamS/Gam: 0.4316 ueV
area of line, formula: 2.712 ueV
area of line, wave matching: 2.710 ueV
thermal mean transmission, formula: 2.103e-06
thermal mean transmission, wave matching: 2.104e-06
conductance per spin: 81.49 pS
bias: 1.0 mV; oxide field: 0.0042 MV/cm
current per spin at this bias: 81.49 fA
current ceiling per spin, fixed widths: 105.1 pA
kT / total width: 4315
direct transmission at the level energy: 7.69e-14
detuning where tail formula equals direct: 5.80 eV
direct / resonant thermal conductance, same channel: 1.3e-08
3D gate width, one valley: 0.0452 ueV, 3D/1D: 0.0082
3D silicon width, one valley: 0.00378 ueV, 3D/1D: 0.0081
3D peak of summed transmission: 0.2852
relaxation energy (rough): 1.0 eV; phonon: 60 meV
Huang-Rhys factor: 16.7; elastic weight: 1.9e-05
phonon period: 0.069 ps
oxide relative permittivity (rough): 3.9
charging energy scale: 2.28 eV
image shift scale, first image in each electrode only: 0.155 eV
silicon width growth for a level higher by kT: 1.131 times
silicon width for oxide mass 0.4 instead of 0.5: 4.90 times
all good
```
